# The Half-Filled Hubbard Tetrahedron and Its Collinear Determinants: a program that tests the result

```python
"""Half-filled Hubbard tetrahedron: four sites, four electrons.
H = -t sum_{i!=j,s} c+_is c_js + U D,  D = sum_i n_i,up n_i,down.
Result under test: the lowest level is a pair of singlets (irrep E), with
energy -12 t^2/U for U >> t, and no collinear determinant equals either state.
t: hopping, U: on-site repulsion, V: intersite repulsion, K: direct exchange,
J = 4 t^2/U, S2: total spin squared. Energies in eV unless t = 1 is set.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize
from pyscf import gto

rng = np.random.default_rng(7)
BONDS = list(itertools.combinations(range(4), 2))

# ---- Fock-space operators; modes 0-3 are spin up, modes 4-7 spin down ----
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
annih = []
for k in range(8):
    op = np.eye(1)
    for m in range(8):
        op = np.kron(op, parity if m < k else lower if m == k else np.eye(2))
    annih.append(op)
occupations = list(itertools.product([0, 1], repeat=8))
sector = [n for n, occ in enumerate(occupations) if sum(occ) == 4]
modes = [tuple(m for m in range(8) if occupations[n][m]) for n in sector]
place = {occ: n for n, occ in enumerate(modes)}


def restrict(matrix):
    return matrix[np.ix_(sector, sector)]


number = [restrict(annih[k].T @ annih[k]) for k in range(8)]
site_n = [number[i] + number[i + 4] for i in range(4)]
site_sz = [(number[i] - number[i + 4]) / 2 for i in range(4)]
site_plus = [restrict(annih[i].T @ annih[i + 4]) for i in range(4)]
D = sum(number[i] @ number[i + 4] for i in range(4))
hop = {}
for i, j in BONDS:
    forward = annih[i].T @ annih[j] + annih[i + 4].T @ annih[j + 4]
    hop[i, j] = restrict(forward + forward.T)
Sz, Splus = sum(site_sz), sum(site_plus)
S2 = Splus @ Splus.T + Sz @ Sz - Sz
one = np.eye(70)
spin_projector = {
    0: (S2 - 2 * one) @ (S2 - 6 * one) / 12,
    1: S2 @ (S2 - 6 * one) / (-8),
    2: S2 @ (S2 - 2 * one) / 24}


def hamiltonian(t, U, strain=0.0):
    """strain scales two opposite bonds by 1+strain, the rest by 1-strain/2"""
    H = U * D
    for bond in BONDS:
        factor = 1 + strain if bond in [(0, 1), (2, 3)] else 1 - strain / 2
        H = H - t * factor * hop[bond]
    return H


def singlet_block(t, U):
    a, b = np.sqrt(12) * t, 2 * t
    return np.array([[0, a, 0], [a, U, b], [0, b, 2 * U]])


def triplet_block(t, U):
    a = np.sqrt(8) * t
    return np.array([[0, a, 0], [a, U, a], [0, a, U]])


def lowest(block):
    return np.linalg.eigvalsh(block)[0]


def cosine_formula(t, U):
    r = np.sqrt((U**2 + 16 * t**2) / 3)
    return U - 2 * r * np.cos(np.arccos(4 * t**2 * U / r**3) / 3)


def gap(t, U):
    return lowest(triplet_block(t, U)) - lowest(singlet_block(t, U))


# ---- site permutations and the symmetry projectors for E and T1 ----
def sort_sign(seq):
    swaps = sum(a > b for a, b in itertools.combinations(seq, 2))
    return -1 if swaps % 2 else 1


P_E, P_T1 = np.zeros((70, 70)), np.zeros((70, 70))
for perm in itertools.permutations(range(4)):
    fixed = sum(perm[i] == i for i in range(4))
    if fixed == 0:
        chi_E, chi_T1 = (2, -1) if sort_sign(perm) == 1 else (0, 1)
    else:
        chi_E, chi_T1 = {4: (2, 3), 2: (0, -1), 1: (-1, 0)}[fixed]
    action = np.zeros((70, 70))
    for n, occ in enumerate(modes):
        image = [perm[m] if m < 4 else perm[m - 4] + 4 for m in occ]
        action[place[tuple(sorted(image))], n] = sort_sign(image)
    P_E += 2 / 24 * chi_E * action
    P_T1 += 3 / 24 * chi_T1 * action


def symmetry_levels(H, projector):
    values, vectors = np.linalg.eigh((projector + projector.T) / 2)
    basis = vectors[:, values > 0.5]
    return np.linalg.eigvalsh(basis.T @ H @ basis)


# ---- collinear determinants with two electrons of each spin ----
I_PAIR = np.array([b[0] for b in BONDS])
J_PAIR = np.array([b[1] for b in BONDS])
POS = np.array([place[(a, b, c + 4, d + 4)]
                for a, b in BONDS for c, d in BONDS])


def minors(A):
    m = A[I_PAIR, 0] * A[J_PAIR, 1] - A[J_PAIR, 0] * A[I_PAIR, 1]
    return m / np.linalg.norm(m)


def determinant(A, B):
    vector = np.zeros(70, dtype=complex)
    vector[POS] = np.outer(minors(A), minors(B)).ravel()
    return vector


def expect(M, v):
    return np.real(np.vdot(v, M @ v))


def unrestricted_hf(t, U, starts=40):
    h = -t * (np.ones((4, 4)) - np.eye(4))
    best = None
    for _ in range(starts):
        B = np.linalg.qr(rng.normal(size=(4, 2)))[0]
        for _ in range(400):
            A = np.linalg.eigh(h + U * np.diag((B**2).sum(1)))[1][:, :2]
            B = np.linalg.eigh(h + U * np.diag((A**2).sum(1)))[1][:, :2]
        Pa, Pb = A @ A.T, B @ B.T
        energy = np.sum(h * (Pa + Pb)) + U * np.diag(Pa) @ np.diag(Pb)
        if best is None or energy < best[0]:
            best = (energy, A, B)
    energy, A, B = best
    Pa = A @ A.T
    fock = h + U * np.diag((B**2).sum(1))
    assert np.abs(fock @ Pa - Pa @ fock).max() < 1e-6 * max(U, t)
    return best


def orbitals(x):
    half = len(x) // 2
    return (x[:half] + 1j * x[half:]).reshape(4, 2)


def optimize_determinant(cost, closed, starts=8):
    def target(x):
        A = orbitals(x[:16])
        return cost(determinant(A, A if closed else orbitals(x[16:])))
    size = 16 if closed else 32
    return min(minimize(target, rng.normal(size=size), method="BFGS",
                        options={"maxiter": 200}).fun for _ in range(starts))


# ---- tests in units t = 1 ----
for U in [0.1, 0.5, 1, 2, 4, 8, 12, 30, 100]:
    H = hamiltonian(1.0, U)
    levels, states = np.linalg.eigh(H)
    assert levels[1] - levels[0] < 1e-10 and levels[2] - levels[1] > 1e-4
    pair = states[:, :2]
    assert np.abs(S2 @ pair).max() < 1e-8
    assert np.abs(P_E @ pair - pair).max() < 1e-8
    assert np.trace(pair.T @ D @ pair) / 2 < 0.75
    assert abs(levels[0] - cosine_formula(1.0, U)) < 1e-9
    found = symmetry_levels(H, P_E @ spin_projector[0])
    assert np.allclose(found, np.repeat(
        np.linalg.eigvalsh(singlet_block(1.0, U)), 2), atol=1e-8)
    found = symmetry_levels(H, P_T1 @ spin_projector[1])
    assert np.allclose(found, np.repeat(
        np.linalg.eigvalsh(triplet_block(1.0, U)), 9), atol=1e-8)
    assert abs(levels[2] - lowest(triplet_block(1.0, U))) < 1e-9

# strong repulsion: the next singlet term is of relative order (t/U)^2;
# for the triplet the term of that order vanishes
big = 100.0
levels_big, states_big = np.linalg.eigh(hamiltonian(1.0, big))
fourth_singlet = (levels_big[0] + 12 / big) * big**3
fourth_triplet = (levels_big[2] + 8 / big) * big**3
assert abs(fourth_singlet - 120) < 0.5 and abs(fourth_triplet) < 0.1
assert np.abs(levels_big[11:16]).max() < 1e-10   # quintet at zero energy

# weak repulsion: double occupancy of the pair tends to 3/4
weak = np.linalg.eigh(hamiltonian(1.0, 0.01))[1][:, :2]
assert abs(np.trace(weak.T @ D @ weak) / 2 - 0.75) < 0.01

# mean-field energy and spin at strong repulsion
e_big, A_big, B_big = unrestricted_hf(1.0, 200.0)
assert abs(e_big * 200 + 8) < 0.05
assert abs(expect(S2, determinant(A_big, B_big)) - 2) < 0.01

# spin content of up-up-down-down and span of its singlet projections
projected = []
for up in [(0, 1), (0, 2), (0, 3)]:
    down = tuple(i for i in range(4) if i not in up)
    v = determinant(np.eye(4)[:, up], np.eye(4)[:, down]).real
    ideal_weights = [expect(spin_projector[s], v) for s in range(3)]
    assert np.allclose(ideal_weights, [1 / 3, 1 / 2, 1 / 6])
    projected.append(spin_projector[0] @ v)
singular = np.linalg.svd(np.array(projected))[1]
assert singular[1] > 0.1 and singular[2] < 1e-10
span = np.linalg.svd(np.array(projected).T, full_matrices=False)[0][:, :2]
far_pair = np.linalg.eigh(hamiltonian(1.0, 1000.0))[1][:, :2]
assert np.linalg.svd(span.T @ far_pair)[1].min() > 0.9999

# operator identities for equal intersite repulsion and direct exchange
pair_density, exchange = np.zeros((70, 70)), np.zeros((70, 70))
for i, j in BONDS:
    nn = site_n[i] @ site_n[j]
    flip = site_plus[i] @ site_plus[j].T
    dot = site_sz[i] @ site_sz[j] + (flip + flip.T) / 2
    pair_density += nn
    exchange -= 2 * (dot + nn / 4)
assert np.allclose(pair_density, 6 * one - D)
assert np.allclose(exchange, -(S2 + D))

# splitting of the pair by a tetragonal change of hopping
x = 0.01
strained = np.linalg.eigvalsh(hamiltonian(1.0, 200.0, x))
predicted = 2 * 4 / 200 * ((1 + x)**2 - (1 - x / 2)**2)
assert abs((strained[1] - strained[0]) / predicted - 1) < 0.02

# ---- worked example: rough values for a silicon vacancy in cubic SiC ----
t, U, lattice, epsilon, temperature = 0.25, 3.0, 4.36, 10.0, 300.0
J = 4 * t**2 / U
H = hamiltonian(t, U)
levels, states = np.linalg.eigh(H)
pair = states[:, :2]
D_pair = np.trace(pair.T @ D @ pair) / 2
step = 1e-4
slope = (np.linalg.eigvalsh(hamiltonian(t, U + step))[0]
         - np.linalg.eigvalsh(hamiltonian(t, U - step))[0]) / (2 * step)
assert abs(slope - D_pair) < 1e-6

e_uhf, A, B = unrestricted_hf(t, U)
v_uhf = determinant(A, B)
s2_uhf = expect(S2, v_uhf)
assert abs(expect(H, v_uhf) - e_uhf) < 1e-9
assert abs(s2_uhf - (2 - np.sum((A.T @ B)**2))) < 1e-9
weights_uhf = [expect(spin_projector[s], v_uhf) for s in range(3)]
moments = (A**2).sum(1) - (B**2).sum(1)

e_closed = optimize_determinant(lambda v: expect(H, v), True)
assert abs(e_closed - (U - 4 * t)) < 1e-5
D_closed = optimize_determinant(lambda v: expect(D, v), True)
assert abs(D_closed - 1) < 1e-5


def minus_weight(v):
    return -np.sum(np.abs(pair.T @ v)**2)


weight_closed = -optimize_determinant(minus_weight, True)
weight_any = -optimize_determinant(minus_weight, False)
assert weight_any < 0.9 and weight_closed < 0.9

# ---- sizes of neglected effects ----
distance = lattice / np.sqrt(2)
V = const.e / (4 * np.pi * const.epsilon_0 * epsilon * distance * 1e-10)
K_limit = brentq(lambda K: gap(t, U - K) - 2 * K, 0, 0.3)
for factor, spin_value in [(0.95, 0), (1.05, 2)]:
    vec = np.linalg.eigh(H + factor * K_limit * exchange)[1][:, 0]
    assert abs(expect(S2, vec) - spin_value) < 1e-6

# unscreened integrals of orthogonalized carbon sp3 hybrids facing the vacancy
corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
mol = gto.M(atom=[["C", tuple(c * lattice / 4)] for c in corners],
            basis="minao", unit="Angstrom", verbose=0)
assert mol.nao_nr() == 20
at_centre = mol.eval_gto("GTOval_sph", np.zeros((1, 3)))[0]
hybrids = np.zeros((20, 4))
for a, c in enumerate(corners):
    inward = -c / np.sqrt(3)
    s, p = 5 * a + 1, slice(5 * a + 2, 5 * a + 5)
    hybrids[s, a] = 0.5 * np.sign(at_centre[s])
    hybrids[p, a] = np.sqrt(0.75) * inward * np.sign(at_centre[p] @ inward)
overlap = hybrids.T @ mol.intor("int1e_ovlp") @ hybrids
assert np.allclose(np.diag(overlap), 1, atol=1e-3)
w, q = np.linalg.eigh(overlap)
C = hybrids @ (q / np.sqrt(w)) @ q.T
eri = mol.intor("int2e").reshape(20, 20, 20, 20)
for _ in range(4):
    eri = np.tensordot(eri, C, axes=(0, 0))
hartree = const.physical_constants["Hartree energy in eV"][0]
K_pairs = np.array([eri[i, j, i, j] for i, j in BONDS]) * hartree
assert np.ptp(K_pairs) < 1e-6 and K_pairs[0] > 0
K_bare = K_pairs[0]

split = np.diff(np.linalg.eigvalsh(hamiltonian(t, U, 0.05))[:2])[0]
kT = const.k * temperature / const.e
boltzmann = np.exp(-(levels - levels[0]) / kT)
population = boltzmann[:2].sum() / boltzmann.sum()

print(f"hopping t (rough input) = {t:.3f} eV")
print(f"on-site repulsion U (rough input) = {U:.3f} eV")
print(f"ratio U/t = {U / t:.2f}")
print(f"J = 4t^2/U = {J:.5f} eV")
print(f"lowest singlet, state 1 = {levels[0]:.6f} eV")
print(f"lowest singlet, state 2 = {levels[1]:.6f} eV")
print(f"singlet from cosine formula = {cosine_formula(t, U):.6f} eV")
print(f"lowest triplet = {levels[2]:.6f} eV")
print(f"singlet-triplet gap = {levels[2] - levels[0]:.6f} eV")
print(f"second-order singlet -3J = {-3 * J:.6f} eV")
print(f"second-order triplet -2J = {-2 * J:.6f} eV")
fourth = -12 * t**2 / U + 120 * t**4 / U**3
print(f"fourth-order singlet = {fourth:.6f} eV")
print(f"t^4/U^3 coefficient, singlet, U/t=100: {fourth_singlet:.3f}")
print(f"t^4/U^3 coefficient, triplet, U/t=100: {fourth_triplet:.3f}")
print(f"double occupancy D of the pair = {D_pair:.5f}")
print(f"smallest D of a closed shell = {D_closed:.5f}")
print(f"best closed-shell energy = {e_closed:.5f} eV")
print(f"best unrestricted energy = {e_uhf:.6f} eV")
print(f"unrestricted minus exact = {e_uhf - levels[0]:.6f} eV")
print(f"unrestricted <S2> = {s2_uhf:.5f} hbar^2")
print("n_up - n_down per site =", " ".join(f"{m:.4f}" for m in moments))
print("unrestricted weights S=0,1,2 =",
      " ".join(f"{w_s:.5f}" for w_s in weights_uhf))
print("ideal uudd weights S=0,1,2 =",
      " ".join(f"{w_s:.5f}" for w_s in ideal_weights))
print(f"largest closed-shell weight in pair = {weight_closed:.4f}")
print(f"largest collinear weight in pair = {weight_any:.4f}")
print(f"lattice constant (rough input) = {lattice:.2f} angstrom")
print(f"dangling-bond distance = {distance:.3f} angstrom")
print(f"dielectric constant (rough input) = {epsilon:.1f}")
print(f"screened intersite repulsion V = {V:.4f} eV")
print(f"gap with U replaced by U-V = {gap(t, U - V):.5f} eV")
print(f"exchange K that reverses the order = {K_limit:.5f} eV")
print(f"carbon hybrid overlap = {overlap[0, 1]:.4f}")
print(f"unscreened exchange K estimate = {K_bare:.5f} eV")
gap_K = gap(t, U - K_bare) - 2 * K_bare
gap_VK = gap(t, U - V - K_bare) - 2 * K_bare
print(f"triplet minus singlet with this K = {gap_K:.5f} eV")
print(f"triplet minus singlet with V and K = {gap_VK:.5f} eV")
print(f"pair splitting, 5% hopping change = {split:.5f} eV")
print(f"temperature (input) = {temperature:.0f} K")
print(f"thermal energy kT = {kT:.5f} eV")
print(f"population of the singlet pair = {population:.4f}")
print("success")
```

Output:

```
hopping t (rough input) = 0.250 eV
on-site repulsion U (rough input) = 3.000 eV
ratio U/t = 12.00
J = 4t^2/U = 0.08333 eV
lowest singlet, state 1 = -0.234766 eV
lowest singlet, state 2 = -0.234766 eV
singlet from cosine formula = -0.234766 eV
lowest triplet = -0.166207 eV
singlet-triplet gap = 0.068559 eV
second-order singlet -3J = -0.250000 eV
second-order triplet -2J = -0.166667 eV
fourth-order singlet = -0.232639 eV
t^4/U^3 coefficient, singlet, U/t=100: 119.751
t^4/U^3 coefficient, triplet, U/t=100: 0.051
double occupancy D of the pair = 0.06931
smallest D of a closed shell = 1.00000
best closed-shell energy = 2.00000 eV
best unrestricted energy = -0.164354 eV
unrestricted minus exact = 0.070413 eV
unrestricted <S2> = 1.89497 hbar^2
n_up - n_down per site = 0.9730 0.9730 -0.9730 -0.9730
unrestricted weights S=0,1,2 = 0.35084 0.50000 0.14916
ideal uudd weights S=0,1,2 = 0.33333 0.50000 0.16667
largest closed-shell weight in pair = 0.4090
largest collinear weight in pair = 0.4090
lattice constant (rough input) = 4.36 angstrom
dangling-bond distance = 3.083 angstrom
dielectric constant (rough input) = 10.0
screened intersite repulsion V = 0.4671 eV
gap with U replaced by U-V = 0.07556 eV
exchange K that reverses the order = 0.03453 eV
carbon hybrid overlap = 0.1237
unscreened exchange K estimate = 0.03255 eV
triplet minus singlet with this K = 0.00392 eV
triplet minus singlet with V and K = 0.01094 eV
pair splitting, 5% hopping change = 0.02247 eV
temperature (input) = 300 K
thermal energy kT = 0.02585 eV
population of the singlet pair = 0.7590
success
```
